## Appendix: Exponential reservoir tail at a wire heterojunction

**Conventions.** A wire grows along its axis under a liquid droplet. The droplet is a spherical cap on a flat circular top facet of radius $R$ and area $A=\pi R^2$. The contact angle $\beta$, with $0<\beta<\pi$, is measured through the liquid between the facet and the liquid surface. The number of solute atoms per volume is $c_L$ in the liquid and $c_S$ in the solid that is being deposited. Their ratio $k=c_S/c_L$ is a positive constant. The liquid is well mixed, the deposited solid keeps its composition, and the solute leaves the droplet into the wire alone. The coordinate $z$ is the length of wire grown since the latest switching of the solute supply. The radius $R$ is constant throughout.

### Problem 1. Volume of the reservoir

Express the droplet volume $V$ through $R$ and $\beta$.

**Solution.** Let $r$ be the radius of the sphere to which the cap belongs. The rim of the cap is the rim of the facet, so $R=r\sin\beta$. With the origin at the centre of the sphere, the facet lies at height $r\cos\beta$ and the apex at height $r$. This also holds for $\beta>\pi/2$, where the facet lies below the centre. A slice at height $y$ is a disc of area $\pi(r^2-y^2)$, hence

$$V=\int_{r\cos\beta}^{r}\pi(r^2-y^2)\,dy=\frac{\pi r^3}{3}\left(2-3\cos\beta+\cos^3\beta\right).$$

The bracket factorises as $(1-\cos\beta)^2(2+\cos\beta)$. Inserting $r=R/\sin\beta$ gives

$$V=\frac{\pi R^3}{3}F(\beta),\qquad F(\beta)=\frac{(1-\cos\beta)^2(2+\cos\beta)}{\sin^3\beta}.$$

For a hemisphere, $\beta=\pi/2$, this yields $F=2$ and $V=2\pi R^3/3$.

### Problem 2. The shape factor and its inverse

Write $F$ as a polynomial in $t=\tan(\beta/2)$. Find its slope with respect to $\beta$, and find the contact angle that belongs to a prescribed $F$.

**Solution.** The half-angle formulas are

$$\sin\beta=\frac{2t}{1+t^2},\qquad 1-\cos\beta=\frac{2t^2}{1+t^2},\qquad 2+\cos\beta=\frac{3+t^2}{1+t^2}.$$

The powers of $1+t^2$ cancel in $F$, which leaves

$$F=\frac{t(3+t^2)}{2}.$$

Since $dF/dt=3(1+t^2)/2$ and $dt/d\beta=(1+t^2)/2$, the chain rule and $1+\cos\beta=2/(1+t^2)$ give

$$\frac{dF}{d\beta}=\frac{3(1+t^2)^2}{4}=\frac{3}{(1+\cos\beta)^2}>0.$$

Thus $F$ rises monotonically from 0 to infinity as $\beta$ runs from 0 to $\pi$, and each positive $F$ belongs to one contact angle. To find it, set $t=2\sinh u$ in $t^3+3t=2F$. The identity $4\sinh^3u+3\sinh u=\sinh 3u$ turns the cubic into $\sinh 3u=F$, so that

$$\beta=2\arctan\left[2\sinh\left(\tfrac13\operatorname{arsinh}F\right)\right].$$

### Problem 3. Decay after the supply is cut

At $z=0$ the solute supply stops, while growth continues at constant droplet volume. Find $c_S(z)$.

**Solution.** Growth by $dz$ adds the solid volume $A\,dz$, which contains $c_SA\,dz=kc_LA\,dz$ solute atoms. The droplet loses the same number:

$$V\,dc_L=-kA\,c_L\,dz.$$

Because $k$ is constant, $c_S$ obeys the same linear equation as $c_L$. Its solution is

$$c_S(z)=c_S(0)\,e^{-z/\lambda},\qquad \lambda=\frac{V}{kA}.$$

With the volume from Problem 1,

$$\boxed{\lambda=\frac{R\,F(\beta)}{3k}}$$

The growth rate has dropped out, since the balance is written per grown length. The profile in $z$ therefore stays the same if the growth rate varies in time, provided that it remains positive and that $k$ and $V$ keep their values.

The ratio $k$ refers to atoms per volume. Suppose instead that the solute occupies a fraction $x$ of the sites of one sublattice, with $n_S$ such sites per volume of solid, and a fraction $y$ of the atoms in the liquid, with $n_L$ atoms per volume. Then $c_S=xn_S$ and $c_L=yn_L$. The ratio of fractions $K=x/y$ is related to $k$ by $k=Kn_S/n_L$, and the decay length becomes

$$\lambda=\frac{R\,F(\beta)}{3K}\,\frac{n_L}{n_S}.$$

### Problem 4. Content and width of the tail

Show that the tail contains the whole solute stock of the droplet at the cut. Find the length over which $c_S$ falls from $9/10$ to $1/10$ of its value at the cut.

**Solution.** The number of solute atoms in the tail is

$$A\int_0^\infty c_S(0)\,e^{-z/\lambda}\,dz=A\lambda\,k\,c_L(0)=V\,c_L(0),$$

where $\lambda=V/(kA)$ was used. This is the stock at the cut. It also gives $\lambda$ a direct meaning: it is the length of wire that would hold the stock if the solid kept the concentration $c_S(0)$.

The two levels are reached at $z=\lambda\ln(10/9)$ and $z=\lambda\ln 10$. Their distance is

$$w=\lambda\ln 9.$$

### Problem 5. A segment of finite length

A droplet free of solute receives $\Phi$ solute atoms per grown length, with constant $\Phi$, while a segment of length $\ell$ grows. Then the supply is cut. The droplet volume is constant, and the solute sits on a sublattice with a constant number $n_S$ of sites per volume. Find the site fraction $x=c_S/n_S$ at the cut, and the share of the delivered solute that ends up in the tail.

**Solution.** With the supply on, the balance reads $V\,dc_L/dz=\Phi-kAc_L$. Division by $An_S$ and use of $c_L=xn_S/k$ give

$$\lambda\frac{dx}{dz}=x_\infty-x,\qquad x_\infty=\frac{\Phi}{A\,n_S}.$$

The solution with $x(0)=0$ is $x=x_\infty(1-e^{-z/\lambda})$. At the cut it has reached

$$x_p=x_\infty\left(1-e^{-\ell/\lambda}\right).$$

The stationary fraction $x_\infty$ contains no $k$: in the stationary state the wire takes up what is delivered. The partition ratio enters through the length over which this state is approached, and that length is the same $\lambda$ as in the tail.

In units of $An_S$, the delivered amount is $x_\infty\ell$ and the tail holds $x_p\lambda$. The share of the tail is therefore

$$f=\frac{\lambda}{\ell}\left(1-e^{-\ell/\lambda}\right).$$

### Problem 6. A droplet that changes its volume

After the cut, the droplet volume changes by $g$ times the volume of wire grown, with constant $g\neq0$ and $k+g>0$. The base radius stays fixed and the contact angle adjusts. Find the tail, and the length $z_t$ at which $x$ has fallen from $x_p$ to $x_t$.

**Solution.** Let $V_0$ be the volume at the cut and $\lambda=V_0/(kA)$. Then $V=V_0+gAz$. The solute balance $d(c_LV)/dz=-kAc_L$ becomes

$$\frac{1}{c_L}\frac{dc_L}{dz}=-\frac{(k+g)A}{V_0+gAz}.$$

Integration, with $V_0/A=k\lambda$, gives

$$x(z)=x_p\left(1+\frac{gz}{k\lambda}\right)^{-(k+g)/g}.$$

For $g<0$ this holds as long as the droplet exists, $z<k\lambda/|g|$. For $g\to0$ the expression tends to $x_pe^{-z/\lambda}$, the result of Problem 3. With $\Lambda=\ln(x_p/x_t)$, solving for the length yields

$$z_t=\frac{k\lambda}{g}\left[\exp\left(\frac{g\Lambda}{k+g}\right)-1\right].$$

Expansion to first order in $g/k$ gives

$$z_t\approx\lambda\Lambda\left[1+\frac gk\left(\frac{\Lambda}{2}-1\right)\right].$$

Two effects compete. A shrinking droplet, $g<0$, concentrates the solute that it still holds, which slows the initial decay of $x$. Its smaller volume is then depleted over a shorter length. To this order, shrinkage lengthens $z_t$ for $\Lambda<2$ and shortens it for $\Lambda>2$.

### Problem 7. The Al tail in GaAs under a Ga droplet

A model GaAs wire of radius 30 nm grows under a Ga droplet with a contact angle of 130°. Al is supplied while 10 nm of wire grow, at a rate that corresponds to the stationary fraction $x_\infty=$ 0.3 of the group-III sites. The droplet is free of Al at the start. The Al supply is then cut, and the Ga and As supplies continue so that the droplet volume is constant. The partition ratio is assumed to be $k=$ 20, in atoms per volume, and the density of group-III sites is taken as independent of $x$.

(a) Find the Al profile and the length after which $x$ has fallen to 0.01.

(b) Repeat the calculation for a droplet of half the volume on the same facet, with the same $k$.

(c) For the original droplet, let the Ga supply be reduced at the cut so that the droplet shrinks with an assumed $g=$ −0.4. Find the new length.

**Solution.** (a) The shape factor is $F=$ 8.15. The decay length follows as

$$\lambda=\frac{R\,F(\beta)}{3k},$$

which gives 4.07 nm. At the cut the Al fraction is $x_p=$ 0.274, and with $z$ counted from the cut the tail is $x(z)=x_pe^{-z/\lambda}$. The fall from $9/10$ to $1/10$ of $x_p$ takes $\lambda\ln9$, or 8.95 nm. The fraction 0.01 is reached after $\lambda\ln(x_p/x_t)$, or 13.5 nm.

The slope from Problem 2 gives the sensitivity to the contact angle,

$$\frac{d\lambda}{d\beta}=\frac{R}{k(1+\cos\beta)^2},$$

which amounts to 0.205 nm per degree at this angle.

(b) At fixed $R$, half the volume means half of $F$, and therefore half of $\lambda$. The inverse formula of Problem 2 supplies the contact angle, and Problem 5 the fraction at the cut and the share of the tail.

| Quantity | Original droplet | Half the volume |
|---|---|---|
| Contact angle (degrees) | 130 | 114 |
| Decay length $\lambda$ (nm) | 4.07 | 2.04 |
| Al fraction at the cut, $x_p$ | 0.274 | 0.298 |
| Share $f$ of the Al in the tail | 0.372 | 0.202 |
| Length to the final fraction $x_t$ (nm) | 13.5 | 6.91 |

The smaller reservoir brings the segment closer to $x_\infty$ and places a smaller share of the Al behind the cut. Both changes follow from the shorter $\lambda$.

(c) Here $\Lambda=\ln(x_p/x_t)=$ 3.31, which exceeds 2, so shrinkage shortens the length. The full expression of Problem 6 gives 13.31 nm, compared with 13.49 nm at constant volume.

These lengths belong to the model with its assumed $k$ and $g$. At constant volume and fixed geometry, $\lambda$ scales as $1/k$, so a measured exponential tail determines the partition ratio through $k=RF(\beta)/(3\lambda)$ when the premises stated at the outset hold.